# Bulk-stable cubic gradient energy with locally negative density: a program that tests the result

```python
"""
Result under test: the cubic gradient energy density of P = (P1, P2),
    f = (G/2) sum_ij (d_j P_i)^2 + H d_1 P1 d_2 P2,      G > 0,
is negative for some gradient tensor iff |H| > G, but its mean is positive
for every nonzero plane wave iff |H| < 2G.  Flat free surfaces
parallel to the x3 axis are stable against short surface waves iff
|H| < sqrt(2) G.

G, H  : gradient coefficients       k : wavevector       P : polarization
alpha : Landau coefficient, energy alpha P^2/2
Working units: nm, uC/cm2, MV/cm; their energy density is J/cm3.
"""
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import epsilon_0

rng = np.random.default_rng(7)


def density(grad, G, H):
    """Energy density; grad[..., i, j] = d_j P_i with j = 1, 2, 3."""
    return 0.5*G*np.sum(grad**2, axis=(-2, -1)) + H*grad[..., 0, 0]*grad[..., 1, 1]


# ---------- pointwise positivity: Hessian obtained from energy values ----------
def pointwise_eigenvalues(G, H):
    basis = np.eye(6).reshape(6, 2, 3)
    hess = np.zeros((6, 6))
    for i in range(6):
        for j in range(6):
            hess[i, j] = (density(basis[i] + basis[j], G, H)
                          - density(basis[i], G, H) - density(basis[j], G, H))
    return np.linalg.eigvalsh(hess)


for ratio in (0.8, 1.25, -1.25, 1.9):
    values = pointwise_eigenvalues(1.0, ratio)
    assert np.allclose(values, np.sort([1 + ratio, 1 - ratio, 1, 1, 1, 1]))
    assert (values[0] < 0) == (abs(ratio) > 1)


# ---------- plane waves: differentiate real-space waves and average ----------
def mean_wave_energy(amplitude, k, G, H):
    phases = 2*np.pi*np.arange(16)/16
    points = phases[:, None]*k/np.dot(k, k)
    step = 1e-4
    grad = np.zeros((16, 2, 3))
    for j in range(3):
        shift = step*np.eye(3)[j]
        slope = (np.cos((points + shift) @ k) - np.cos((points - shift) @ k))/(2*step)
        grad[:, :, j] = slope[:, None]*amplitude
    return density(grad, G, H).mean()


def wave_matrix(k, G, H):
    e1, e2 = np.eye(2)
    d11 = 4*mean_wave_energy(e1, k, G, H)
    d22 = 4*mean_wave_energy(e2, k, G, H)
    both = 4*mean_wave_energy(e1 + e2, k, G, H)
    d12 = (both - d11 - d22)/2
    return np.array([[d11, d12], [d12, d22]])


smallest_scaled = np.inf
for ratio in (1.25, -1.25, 1.9):
    for trial in range(60):
        k = rng.normal(size=3)
        if trial % 2:
            k[2] = 0.0
        got = np.linalg.eigvalsh(wave_matrix(k, 1.0, ratio))
        want = np.sort([k @ k + ratio*k[0]*k[1], k @ k - ratio*k[0]*k[1]])
        assert np.allclose(got, want, rtol=1e-6, atol=1e-6)
        assert got[0] > 0
        if ratio == 1.25:
            smallest_scaled = min(smallest_scaled, got[0]/(k @ k))
diagonal = np.array([1.0, 1.0, 0.0])
assert np.linalg.eigvalsh(wave_matrix(diagonal, 1.0, 1.95))[0] > 0
assert np.linalg.eigvalsh(wave_matrix(diagonal, 1.0, 2.05))[0] < 0

# ---------- divergence identity and decomposition, for arbitrary fields ----------
x, y, Gs, Hs = sp.symbols("x y G H", real=True)
p1, p2 = sp.Function("p1")(x, y), sp.Function("p2")(x, y)
det = p1.diff(x)*p2.diff(y) - p1.diff(y)*p2.diff(x)
divergence = sp.diff(p1*p2.diff(y), x) - sp.diff(p1*p2.diff(x), y)
assert sp.expand((det - divergence).doit()) == 0
original = Gs/2*sum(p.diff(v)**2 for p in (p1, p2) for v in (x, y)) \
    + Hs*p1.diff(x)*p2.diff(y)
rebuilt = Hs/2*det
for sign in (1, -1):
    w = (p1 + sign*p2)/sp.sqrt(2)
    wx, wy = sp.diff(w, x), sp.diff(w, y)
    rebuilt += Gs/2*(wx**2 + wy**2) + sign*Hs/2*wx*wy
assert sp.expand(original - rebuilt) == 0


# ---------- periodic fields ----------
def periodic_gradient(field, period):
    """Spectral gradient of field[i, ix, iy]."""
    n = field.shape[1]
    wave = 2*np.pi*np.fft.fftfreq(n, d=period/n)
    spectrum = np.fft.fft2(field, axes=(1, 2))
    grad = np.zeros((n, n, 2, 3))
    for i in range(2):
        grad[:, :, i, 0] = np.fft.ifft2(1j*wave[:, None]*spectrum[i]).real
        grad[:, :, i, 1] = np.fft.ifft2(1j*wave[None, :]*spectrum[i]).real
    return grad


mode = np.fft.fftfreq(48, d=1/48)
low_pass = (np.abs(mode)[:, None] <= 5) & (np.abs(mode)[None, :] <= 5)
for trial in range(30):
    noise = np.fft.fft2(rng.normal(size=(2, 48, 48)), axes=(1, 2))
    field = np.fft.ifft2(noise*low_pass, axes=(1, 2)).real
    grad = periodic_gradient(field, 1.0)
    local = density(grad, 1.0, 1.25)
    bound = 0.5*(1 - 1.25/2)*np.sum(grad**2, axis=(-2, -1)).mean()
    assert local.min() < 0 < bound < local.mean()


# ---------- free surface: finite elements in depth, any angle about x3 ----------
def surface_stiffness(G, H, angle, depth=30.0, n=3000):
    """Least-energy 2x2 form in the surface amplitudes, unit wavenumber."""
    h = depth/n
    main_k, main_m, main_b = np.full(n, 2/h), np.full(n, 4*h/6), np.zeros(n)
    main_k[-1], main_m[-1], main_b[-1] = 1/h, 2*h/6, 0.5
    off = np.ones(n - 1)
    K = sparse.diags([-off/h, main_k, -off/h], [-1, 0, 1])
    M = sparse.diags([off*h/6, main_m, off*h/6], [-1, 0, 1])
    B = sparse.diags([-off/2, main_b, off/2], [-1, 0, 1])
    c, s = np.cos(angle), np.sin(angle)
    same = G*(K + M)
    cross = H*(c*s*M - 1j*c*c*B - 1j*s*s*B.T - s*c*K)
    A = sparse.bmat([[same, cross], [cross.conj().T, same]]).tocsc().astype(complex)
    top = np.array([n - 1, 2*n - 1])
    rest = np.setdiff1d(np.arange(2*n), top)
    coupling = A[rest][:, top].toarray()
    inner = splu(A[rest][:, rest].tocsc()).solve(coupling)
    return np.linalg.eigvalsh(A[top][:, top].toarray() - coupling.conj().T @ inner)


surface_error = 0.0
for angle in (0.0, 0.4, np.pi/4):
    for ratio in (1.25, 1.39, 1.43):
        got = surface_stiffness(1.0, ratio, angle)
        root = np.sqrt(1 - ratio**2/4)
        want = np.array([root - ratio/2, root + ratio/2])
        surface_error = max(surface_error, np.abs(got - want).max())
        assert np.allclose(got, want, atol=3e-4)   # element size error
        assert (got[0] > 0) == (ratio < np.sqrt(2))

# ---------- worked example: rough perovskite-titanate magnitudes ----------
G_si, ratio = 1.0e-10, 1.25            # J m3/C2; H/G is a design choice
G = G_si*(1e-2/1e-18)/1e8              # MV/cm nm2 per uC/cm2
H = ratio*G
curie_constant, excess_temperature = 1.5e5, 10.0          # K
alpha_si = excess_temperature/(epsilon_0*curie_constant)  # V m/C
alpha = alpha_si*1e-2/1e8                                 # MV/cm per uC/cm2
amplitude, period = 5.0, 8.0                              # uC/cm2, nm
q = 2*np.pi/period
n = 512
xs = np.arange(n)*period/n
X, Y = np.meshgrid(xs, xs, indexing="ij")
field = amplitude*np.array([np.sin(q*X)*np.cos(q*Y), -np.cos(q*X)*np.sin(q*Y)])
grad = periodic_gradient(field, period)
local = density(grad, G, H)
mean_energy, min_energy = local.mean(), local.min()
assert np.abs(grad[..., 0, 0] + grad[..., 1, 1]).max() < 1e-9
assert np.isclose(local[0, 0], (G - H)*(amplitude*q)**2)
assert np.isclose(min_energy, local[0, 0])
assert np.isclose(mean_energy, (G/2 - H/4)*(amplitude*q)**2)
grid_fraction = np.mean(local < -1e-12)
area_fraction = quad(lambda t: np.arctan2(np.sqrt(ratio - 1)*np.cos(t), np.sin(t)),
                     0, np.pi/2)[0]*(2/np.pi)**2
assert abs(grid_fraction - area_fraction) < 0.01


# ---------- free circular wire with the linear field g (x, -y) ----------
def wire_energy(radius, g=1.0):
    tensor = np.array([[g, 0, 0], [0, -g, 0]])
    return quad(lambda r: 2*np.pi*r*(density(tensor, G, H) + 0.5*alpha*(g*r)**2),
                0, radius)[0]


critical_radius = 2*np.sqrt((H - G)/alpha)
assert np.isclose(brentq(wire_energy, 0.5, 20.0), critical_radius, rtol=1e-8)
assert wire_energy(0.9*critical_radius) < 0 < wire_energy(1.1*critical_radius)

# ---------- sizes of neglected effects ----------
P_squared = np.sum(field**2, axis=0)
landau_energy = 0.5*alpha*P_squared.mean()
quartic_si = 1e9                                          # J m5/C4, rough
quartic_energy = 0.25*quartic_si*np.mean((P_squared*1e-4)**2)/1e6

cell = 0.4                                                # nm, rough
soft_continuum = 2*G*q**2 - H*q**2
soft_lattice = (2*G*(2 - 2*np.cos(q*cell)) - H*np.sin(q*cell)**2)/cell**2
lattice_change = soft_lattice/soft_continuum - 1

background = 10.0                                         # relative, rough
longitudinal_field = amplitude*1e-2/(epsilon_0*background)/1e8

# Imperfect electrode: surface charge g R cos(2 theta), screening length
wire_radius, screening = 2.0, 0.01                        # nm
R, ls = wire_radius*1e-9, screening*1e-9
screen_cost_si = 0.5*R/(epsilon_0*(2*background/R + 1/ls))  # per pi R^2 g^2
powers = np.arange(1, 5)
stiff = np.pi*epsilon_0*background*(np.outer(powers, powers) + 4) \
    / np.add.outer(powers, powers) + np.pi*R*epsilon_0/ls
load = np.full(4, np.pi*R*R)                              # unit g
ritz_cost = 0.5*load @ np.linalg.solve(stiff, load)/(np.pi*R**2)
assert np.isclose(ritz_cost, screen_cost_si, rtol=1e-6)
screen_cost = screen_cost_si*1e8
wire_gain = -wire_energy(wire_radius)/(np.pi*wire_radius**2)
assert wire_gain > 0

# Flexoelectric softening: strain relaxes in a polarization gradient
flexo, elastic = 2.0, 1.5e11                              # V, Pa, rough
relaxed = minimize_scalar(lambda e: 0.5*1.5*e*e - flexo*e).fun
assert np.isclose(-2*relaxed, flexo**2/1.5, rtol=1e-6)
flexo_reduction = flexo**2/elastic*1e8
soft_stiffness = G - H/2
flexo_limit = np.sqrt(elastic*soft_stiffness/1e8)

unit = "MV/cm nm2/(uC/cm2)"
print("INPUTS (rough or chosen)")
print(f"G = {G:.4f} {unit} = {G_si:.2e} J m3/C2")
print(f"H = {H:.4f} {unit}; H/G = {ratio:.2f}")
print(f"Curie constant = {curie_constant:.2e} K")
print(f"temperature above Curie-Weiss point = {excess_temperature:.0f} K")
print(f"alpha = {alpha:.3e} MV/cm per uC/cm2")
print(f"amplitude A = {amplitude:.1f} uC/cm2; period = {period:.1f} nm")
print("STABILITY")
print(f"lowest pointwise eigenvalue = {pointwise_eigenvalues(G, H)[0]:.5f} {unit}")
print(f"lowest plane-wave stiffness / k^2 = {soft_stiffness:.5f} {unit}")
print(f"lowest sampled wave stiffness/(G k^2) = {smallest_scaled:.4f}")
print(f"lowest surface stiffness/G (formula) = {np.sqrt(1-ratio**2/4)-ratio/2:.4f}")
print(f"lowest surface stiffness/G (elements) = {surface_stiffness(1, ratio, 0)[0]:.4f}")
print(f"largest surface test error / G = {surface_error:.1e}")
print("PERIODIC FIELD")
print(f"q = {q:.4f} 1/nm; A q = {amplitude*q:.4f} uC/cm2/nm")
print(f"lowest local energy density = {min_energy:.5f} J/cm3")
print(f"mean energy density = {mean_energy:.5f} J/cm3")
print(f"area with negative density = {100*area_fraction:.1f} %")
print(f"same area counted on grid = {100*grid_fraction:.1f} %")
print("FREE WIRE, IDEAL ELECTRODE")
print(f"radius below which the linear field makes P = 0 unstable = {critical_radius:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"mean Landau energy = {landau_energy:.5f} J/cm3")
print(f"quartic coefficient = {quartic_si:.1e} J m5/C4 (rough size)")
print(f"mean quartic energy = {quartic_energy:.5f} J/cm3")
print(f"lattice cell = {cell:.1f} nm; soft stiffness change = {100*lattice_change:.1f} %")
print(f"background permittivity = {background:.0f} (relative)")
print(f"field of longitudinal wave, same A = {longitudinal_field:.2f} MV/cm")
print(f"wire radius = {wire_radius:.1f} nm; screening length = {screening:.2f} nm")
print(f"wire energy gain / (pi R^2 g^2) = {wire_gain:.5f} {unit}")
print(f"screening cost / (pi R^2 g^2) = {screen_cost:.5f} {unit}")
print(f"screening cost / energy gain = {screen_cost/wire_gain:.1f}")
print(f"flexocoupling = {flexo:.1f} V; elastic modulus = {elastic/1e9:.0f} GPa")
print(f"flexoelectric softening = {flexo_reduction:.5f} {unit}")
print(f"flexocoupling that uses up bulk margin = {flexo_limit:.2f} V")
print("success")
```

It prints:

```
INPUTS (rough or chosen)
G = 0.0100 MV/cm nm2/(uC/cm2) = 1.00e-10 J m3/C2
H = 0.0125 MV/cm nm2/(uC/cm2); H/G = 1.25
Curie constant = 1.50e+05 K
temperature above Curie-Weiss point = 10 K
alpha = 7.529e-04 MV/cm per uC/cm2
amplitude A = 5.0 uC/cm2; period = 8.0 nm
STABILITY
lowest pointwise eigenvalue = -0.00250 MV/cm nm2/(uC/cm2)
lowest plane-wave stiffness / k^2 = 0.00375 MV/cm nm2/(uC/cm2)
lowest sampled wave stiffness/(G k^2) = 0.3750
lowest surface stiffness/G (formula) = 0.1556
lowest surface stiffness/G (elements) = 0.1556
largest surface test error / G = 9.0e-06
PERIODIC FIELD
q = 0.7854 1/nm; A q = 3.9270 uC/cm2/nm
lowest local energy density = -0.03855 J/cm3
mean energy density = 0.02891 J/cm3
area with negative density = 36.3 %
same area counted on grid = 36.3 %
FREE WIRE, IDEAL ELECTRODE
radius below which the linear field makes P = 0 unstable = 3.64 nm
NEGLECTED EFFECTS
mean Landau energy = 0.00471 J/cm3
quartic coefficient = 1.0e+09 J m5/C4 (rough size)
mean quartic energy = 0.00049 J/cm3
lattice cell = 0.4 nm; soft stiffness change = 3.2 %
background permittivity = 10 (relative)
field of longitudinal wave, same A = 5.65 MV/cm
wire radius = 2.0 nm; screening length = 0.01 nm
wire energy gain / (pi R^2 g^2) = 0.00175 MV/cm nm2/(uC/cm2)
screening cost / (pi R^2 g^2) = 0.10267 MV/cm nm2/(uC/cm2)
screening cost / energy gain = 58.8
flexocoupling = 2.0 V; elastic modulus = 150 GPa
flexoelectric softening = 0.00267 MV/cm nm2/(uC/cm2)
flexocoupling that uses up bulk margin = 2.37 V
success
```
